# Quadratic Zeeman effect within a hydrogen shell and the Solov'ev–Herrick invariant: a numerical check

```python
# Hydrogen with a fixed nucleus and no spin, atomic units, H = p^2/2 - 1/r + g Lz/2 + g^2 rho^2/8, g = B/B0.
# On shell n: A = n[(p x L - L x p)/2 - r/|r|], Lam = 4A^2 - 5Az^2, m >= 0.
# Under test:  P rho^2 P = (n^2/2)(n^2+3+m^2+Lam); Lam is tridiagonal in parabolic
# states (n1,n2), q = n1-n2; classical range -(n-sqrt5 m)^2 (0 if sqrt5 m > n) .. 4(n^2-m^2);
# asymptotically, for large n at fixed k, K and m:
# rotator Lam = 4n^2-4sqrt5 n nu+4.5nu^2-7/8-4m^2 (nu = k+1/2, k from the top);
# vibrator Lam = -n^2+4sqrt5 n tau-12tau^2-2-2m^2 (tau = K+(m+1)/2);
# doublet splitting 8sqrt5 n (sqrt5 n)^(2tau) t^n/(K!(K+m)!), t = (3-sqrt5)/2.
import numpy as np, mpmath as mp
from fractions import Fraction as Fr
from functools import lru_cache
from math import factorial, comb, isqrt, sqrt, pi, atan
from scipy.linalg import eigh, eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.special import roots_laguerre, roots_legendre, eval_genlaguerre, lpmv
from scipy.constants import physical_constants as pc, alpha
S5 = sqrt(5.0); T = (3 - S5) / 2

def jacobi(n, m):  # derived formula: integer diagonal, squared off-diagonal, q
    N = n - m
    q = [2*i - (N-1) for i in range(N)]
    d = [2*n*n - 2 - 2*m*m - 3*s*s for s in q]
    b2 = [16*(i+1)*(i+1+m)*(N-1-i)*(N-1-i+m) for i in range(N-1)]
    return d, b2, q
def levels(n, m):
    d, b2, _ = jacobi(n, m)
    return eigvalsh_tridiagonal(np.array(d, float), np.sqrt(np.array(b2, float)))
def vib(n, m, K):
    tau = K + (m+1)/2
    return -n*n + 4*S5*n*tau - 12*tau**2 - 2 - 2*m*m
def rot(n, m, k):
    nu = k + 0.5
    return 4*n*n - 4*S5*n*nu + 4.5*nu**2 - 7/8 - 4*m*m

# exact algebra: functions sum c x^a y^b z^c r^d exp(-r/n) stored as dicts
def lin(*terms):
    out = {}
    for f, p in terms:
        for k, c in p.items(): out[k] = out.get(k, 0) + f*c
    return {k: c for k, c in out.items() if c != 0}
def sh(k, i, s): return k[:i] + (k[i]+s,) + k[i+1:]
def times(p, i, s=1): return {sh(k, i, s): c for k, c in p.items()}
def mul(p, u):
    return lin(*[(c, {tuple(a+b for a, b in zip(k, j)): e for j, e in u.items()}) for k, c in p.items()])
def red(p):  # unique form, z^2 -> r^2 - x^2 - y^2
    while any(k[2] > 1 for k in p):
        lo = {k: c for k, c in p.items() if k[2] < 2}
        hi = {sh(k, 2, -2): c for k, c in p.items() if k[2] > 1}
        p = lin((1, lo), (1, times(hi, 3, 2)), (-1, times(hi, 0, 2)), (-1, times(hi, 1, 2)))
    return p
def D(p, i, n):
    return lin((1, {sh(k, i, -1): c*k[i] for k, c in p.items() if k[i]}),
               (1, {sh(sh(k, i, 1), 3, -2): c*k[3] for k, c in p.items() if k[3]}),
               (Fr(-1, n), times(times(p, i), 3, -1)))
def lap(p, n): return red(lin(*[(1, D(D(p, i, n), i, n)) for i in range(3)]))
def Aop(p, i, n):  # n[-x_i lap + (r.grad) d_i + d_i - x_i/r]
    g = D(p, i, n)
    return red(lin((-n, times(lap(p, n), i)), (n, g), (-n, times(times(p, i), 3, -1)),
                   *[(n, times(D(g, j, n), j)) for j in range(3)]))
def ell(p, i, n):  # (r x grad)_i, L = -i ell
    j, k = (i+1) % 3, (i+2) % 3
    return red(lin((1, times(D(p, k, n), j)), (-1, times(D(p, j, n), k))))
def dfac(a): return 1 if a < 1 else a*dfac(a-2)
@lru_cache(None)
def moment(a, b, c, d, n):
    if a % 2 or b % 2 or c % 2: return 0
    s = a + b + c + d + 2
    return Fr(dfac(a-1)*dfac(b-1)*dfac(c-1), dfac(a+b+c+1)) * factorial(s) * Fr(n, 2)**(s+1)
def inner(p, u, n): return sum(c*moment(*k, n) for k, c in mul(p, u).items())
ONE = {(0, 0, 0, 0): Fr(1)}
def lag(k, m, sign, n):
    arg = {(0, 0, 0, 1): Fr(1, n), (0, 0, 1, 0): Fr(sign, n)}
    out, pw = {}, ONE
    for j in range(k+1):
        out = lin((1, out), (Fr((-1)**j*comb(k+m, k-j), factorial(j)), pw)); pw = mul(pw, arg)
    return out
def parabolic(n, m, n1, part):
    C, S = ONE, {}
    for _ in range(m):
        C, S = lin((1, times(C, 0)), (-1, times(S, 1))), lin((1, times(S, 0)), (1, times(C, 1)))
    return red(mul((C, S)[part], mul(lag(n1, m, 1, n), lag(n-m-1-n1, m, -1, n))))

n = 3  # whole shell: tensor x_a x_b, dipole, so(4) Casimir
shell = [parabolic(n, m, i, s) for m in range(n) for i in range(n-m) for s in range(2 if m else 1)]
assert len(shell) == n*n
for f in shell:
    assert lin((Fr(-1, 2), lap(f, n)), (-1, times(f, 3, -1)), (Fr(1, 2*n*n), f)) == {}
    A1 = [Aop(f, a, n) for a in range(3)]; L1 = [ell(f, a, n) for a in range(3)]
    AA = [[Aop(A1[b], a, n) for b in range(3)] for a in range(3)]
    LL = [[lin((-1, ell(L1[b], a, n))) for b in range(3)] for a in range(3)]
    L2 = lin(*[(1, LL[a][a]) for a in range(3)])
    assert lin((1, L2), (1-n*n, f), *[(1, AA[a][a]) for a in range(3)]) == {}
    for a in range(3):
        dip = lin((1, times(f, a)), (Fr(3*n, 2), A1[a]))
        assert all(inner(g, dip, n) == 0 for g in shell)
        for b in range(a, 3):
            h = Fr(n*n, 4); e = 2*h*(a == b)
            dif = lin((1, times(times(f, a), b)), (-e, L2), (-2*e, f), (h, LL[a][b]), (h, LL[b][a]),
                      (-5*h, AA[a][b]), (-5*h, AA[b][a]))
            assert all(inner(g, dif, n) == 0 for g in shell)
n = 5  # m blocks: projection, tridiagonal elements with sign, lambda spectrum
for m in (0, 1, 2):
    N = n - m; d, b2, q = jacobi(n, m)
    st = [parabolic(n, m, i, 0) for i in range(N)]
    nrm = [inner(f, f, n) for f in st]; lam2 = np.zeros((N, N))
    for j, f in enumerate(st):
        assert lin((1, Aop(f, 2, n)), (q[j], f)) == {}
        sq = [Aop(Aop(f, a, n), a, n) for a in range(3)]
        for i, g in enumerate(st):
            perp = inner(g, lin((1, sq[0]), (1, sq[1])), n)
            La = 4*perp - inner(g, sq[2], n); ov = inner(g, f, n)
            r2 = inner(g, lin((1, times(f, 0, 2)), (1, times(f, 1, 2))), n)
            assert r2 == Fr(n*n, 2)*((n*n+3+m*m)*ov + La)
            if i == j: assert La == d[i]*nrm[i]
            elif abs(i-j) == 1: assert ov == 0 and La > 0 and La**2 == b2[min(i, j)]*nrm[i]*nrm[j]
            else: assert ov == 0 and La == 0
            lam2[i, j] = float(perp + m*m*ov)/sqrt(float(nrm[i]*nrm[j]))
    assert np.allclose(np.linalg.eigvalsh(lam2), [l*(l+1) for l in range(m, n)], atol=1e-10)

def spherical(n, m, par):  # Lam from quadrature of rho^2 in |n l m>, z parity par
    x, w = roots_laguerre(40); mu, wm = roots_legendre(40)
    ls = [l for l in range(m, n) if (-1)**(l-m) == par]
    R = np.array([x**l*eval_genlaguerre(n-l-1, 2*l+1, x) for l in ls])
    R /= np.sqrt((R*R*w*x**2).sum(1))[:, None]
    Y = np.array([lpmv(m, l, mu) for l in ls]); Y /= np.sqrt((Y*Y*wm).sum(1))[:, None]
    M = (n/2)**2*((R*w*x**4) @ R.T)*((Y*wm*(1-mu**2)) @ Y.T)
    return np.linalg.eigvalsh(M)*2/n**2 - (n*n+3+m*m)
for m in (0, 3):
    down = levels(20, m)[::-1]
    assert np.allclose(spherical(20, m, 1)[::-1], down[0::2], rtol=0, atol=1e-7)
    assert np.allclose(spherical(20, m, -1)[::-1], down[1::2], rtol=0, atol=1e-7)

# classical: Kepler average and range of Lam from vectors J1, J2 (n = 1)
rng = np.random.default_rng(1); u = np.arange(64)*2*pi/64
for e in (0.1, 0.6, 0.95):
    P, Q, _ = np.linalg.qr(rng.normal(size=(3, 3)))[0].T
    r = np.outer(np.cos(u)-e, P) + np.outer(sqrt(1-e*e)*np.sin(u), Q)
    avg = np.mean((r[:, 0]**2 + r[:, 1]**2)*(1 - e*np.cos(u)))
    assert abs(avg - 0.5*(1 + (1-e*e)*np.cross(P, Q)[2]**2 + 4*e*e - 5*(e*P[2])**2)) < 1e-12
for m in (0.0, 0.1, 0.3, 0.43, 0.47, 0.7):
    q, ph = np.meshgrid(np.linspace(-(1-m), 1-m, 4001), np.linspace(0, pi, 61))
    s1 = np.sqrt(np.clip(.25-((m+q)/2)**2, 0, 1)); s2 = np.sqrt(np.clip(.25-((m-q)/2)**2, 0, 1))
    La = 4*((s1*np.cos(ph)-s2)**2 + (s1*np.sin(ph))**2 + q*q) - 5*q*q
    Dq = np.sqrt(np.clip((1-m*m)**2 - 2*q*q*(1+m*m) + q**4, 0, 9))
    assert np.abs(La - (2-2*m*m-3*q*q-2*Dq*np.cos(ph))).max() < 1e-6  # sqrt of roundoff at the edge
    assert abs(La.max() - 4*(1-m*m)) < 1e-9
    assert abs(La.min() + max(0, 1-S5*m)**2) < 2e-5
    if 0 < m < 0.4: assert abs(abs(q.flat[La.argmin()]) - sqrt((1-S5*m)*(1-m/S5))) < 1e-3
frac = 2/pi*atan(0.5); count = np.mean(levels(2000, 0) < 0)
assert abs(count - frac) < 2.5/2000
n = 1000; lo = levels(n, 200); hi = levels(n, 600)  # anharmonic terms are O(1/n) relative
assert lo[1]-lo[0] < 1e-5 and abs((lo[2]-lo[0])/(4*S5*sqrt((n-S5*200)*(n-200/S5))) - 1) < 0.02
assert abs((hi[1]-hi[0])/(4*sqrt(5*600**2-n*n)) - 1) < 0.02 and hi[0] > 0
assert abs((hi[-1]-hi[-2])/(4*sqrt(5*n*n-600**2)) - 1) < 0.02
for m in (0, 1, 2):  # residual is O(1/n): its extrapolation must vanish
    a, b = levels(400, m), levels(800, m)
    for k in (0, 1):
        assert abs(2*(b[2*k]-vib(800, m, k)) - (a[2*k]-vib(400, m, k))) < 0.01
        assert abs(2*(b[-1-k]-rot(800, m, k)) - (a[-1-k]-rot(400, m, k))) < 0.01

def root(n, m, K, par):  # multiprecision K-th eigenvalue of one z-parity sector
    mp.mp.dps = int(0.42*n) + 45
    d, b2, _ = jacobi(n, m); N = n - m; h = N//2
    if N % 2 == 0: dd, bb = d[:h-1] + [d[h-1] + par*isqrt(b2[h-1])], b2[:h-1]
    elif par < 0: dd, bb = d[:h], b2[:h-1]
    else: dd, bb = d[:h+1], b2[:h-1] + [2*b2[h-1]]
    x = mp.mpf(float(eigvalsh_tridiagonal(np.array(dd, float), np.sqrt(np.array(bb, float)))[K]))
    for _ in range(14):
        p0, p1, g0, g1 = mp.mpf(1), dd[0]-x, mp.mpf(0), mp.mpf(-1)
        for i in range(1, len(dd)):
            y = dd[i] - x
            p0, p1, g0, g1 = p1, y*p1 - bb[i-1]*p0, g1, y*g1 - p1 - bb[i-1]*g0
        x -= p1/g1
        if abs(p1/g1) < mp.mpf(10)**(20 - mp.mp.dps): return x
    raise AssertionError("no convergence")
def split(n, m, K):
    low = (-1)**(n-m-1); s = root(n, m, K, -low) - root(n, m, K, low)
    assert s > 0
    return s
def split_asym(n, m, K):
    r5 = mp.sqrt(5)
    return 8*r5*n*(r5*n)**(2*K+m+1)*((3-r5)/2)**n/(factorial(K)*factorial(K+m))
for K, m in ((0, 0), (1, 0), (0, 1), (1, 2)):
    ns = (120, 240, 480); f = [float(mp.log(split(k, m, K)/split_asym(k, m, K))) for k in ns]
    assert abs((f[0] - 6*f[1] + 8*f[2])/3) < 2e-3
    if K + m == 0:
        slope = (120*f[0] - 6*240*f[1] + 8*480*f[2])/3
        assert abs(slope + 6/S5) < 1e-3
n = 480; E = root(n, 0, 0, -1) + n*n - 1; c = [mp.mpf(0), mp.mpf(1)]  # barrier envelope
for i in range(200):
    w0, w1 = i*(n-i), (i+1)*(n-i-1)
    c.append(((6*(w0+w1) - E)*c[-1] - 4*w0*c[-2])/(4*w1))
tm = (3 - mp.sqrt(5))/2
env = float(c[161]/mp.sqrt(sum(v*v for v in c))/(mp.sqrt(1-tm**2)*tm**160*1.5))
assert abs(n*(env-1) - (-T/S5 + 0.5/(S5*T))) < 0.03

def full(n, g):  # m = 0 shifts E + 1/(2n^2) of the full H, Sturmian basis with shell mixing
    M = n + 12; x, w = roots_laguerre(45)
    U = np.array([eval_genlaguerre(k, 0, x) for k in range(M)])
    X0, X1, X2 = np.eye(M), (U*w*x) @ U.T, (U*w*x*x) @ U.T
    a, b = np.array([(i, j) for i in range(M) for j in range(M-i)]).T
    pr = lambda F, G: F[np.ix_(a, a)]*G[np.ix_(b, b)]
    H = np.diag((a+b+1)/n - 1) + g*g/8*n**3/2*(pr(X2, X1) + pr(X1, X2))
    ev = eigh(H, n/2*(pr(X1, X0) + pr(X0, X1)), eigvals_only=True)
    return ev[n*(n-1)//2: n*(n+1)//2]
first = lambda n, g: g*g*n*n/16*(n*n + 3 + levels(n, 0))
B0 = pc['atomic unit of mag. flux density'][0]; HZ = pc['hartree-hertz relationship'][0]
F0 = pc['atomic unit of electric field'][0]
n, B = 20, 2.0; g = B/B0; unit = g*g*n*n/16
ef, e1 = full(n, g), first(n, g); dev = np.abs(ef-e1).max()
ratio = dev/np.abs(full(n, g/2) - first(n, g/2)).max()
assert 15 < ratio < 17 and dev < 0.01*(e1[-1]-e1[0])
g10 = sqrt(0.01/1e7); f10, o10 = full(10, g10), first(10, g10)
c10, c20 = np.abs(f10-o10).max()/(g10**4*1e10), dev/(g**4*n**10)
assert 0.7 < c10/c20 < 1.2  # an n^11 law would give about one half
assert abs((f10[1]-f10[0])/(o10[1]-o10[0]) - 1) < 0.02

d, b2, q = jacobi(n, 0); off = np.sqrt(np.array(b2, float)); q = np.array(q, float)
lam, V = eigh_tridiagonal(np.array(d, float), off)
par = [int(round(V[:, i] @ V[::-1, i])) for i in range(n)]
assert par[::-1] == [(-1)**k for k in range(n)]
sp = [float(split(n, 0, K)) for K in range(3)]
assert abs(sp[0] - (spherical(n, 0, 1)[0] - spherical(n, 0, -1)[0])) < 1e-7
top = eigh_tridiagonal((n*n-1-q*q)/2, off/4)[1][:, -1]
Az = abs(V[:, 0] @ (q*V[:, 1])); dip = 1.5*n*Az
print(f"t = {T:.6f}, -ln t = {-np.log(T):.6f}, 1/sqrt5 = {1/S5:.6f}")
print(f"separatrix cone angle = {np.degrees(atan(0.5)):.4f} deg")
print(f"vibrator fraction at zero m: formula {frac:.5f}, n=2000 count {count:.5f}")
print(f"1/n slope of ln(split ratio): {slope:.5f}, -6/sqrt5 = {-6/S5:.5f}")
print(f"n = {n}, m = 0, B = {B} T, B0 = {B0:.6e} T")
print(f"gamma = {g:.6e} a.u.")
print(f"gamma^2 n^7 = {g*g*n**7:.5f}, gamma^2 n^6 = {g*g*n**6:.6f}")
print(f"gamma^2 n^2/16 = {unit:.6e} hartree = {unit*HZ/1e6:.5f} MHz")
print(f"shell gap n to n+1 = {(0.5/n**2-0.5/(n+1)**2)*HZ/1e9:.3f} GHz")
print(f"states with Lam<0: {int((lam < 0).sum())}, n*fraction = {n*frac:.3f}")
for i in range(n):
    print(f"level {i:2d}: pi_z {par[i]:+d}, Lam {lam[i]:.6f}, shift {e1[i]*HZ/1e6:.3f} MHz")
for K in range(3): print(f"vibrator formula K={K}: Lam {vib(n, 0, K):.3f}")
for k in range(3): print(f"rotator formula k={k}: Lam {rot(n, 0, k):.3f}")
print(f"weight of lambda={n-1} in top state = {(top @ V[:, -1])**2:.5f}")
for K in range(3):
    print(f"first-order split K={K}: {sp[K]:.5e}, leading {float(split_asym(n, 0, K)):.5e}, {sp[K]*unit*HZ:.5e} Hz")
print(f"split K=0 with 1/n factor: {float(split_asym(n, 0, 0))*(1-6/(S5*n)):.5e}")
print(f"full H: lowest {ef[0]*HZ/1e6:.3f} MHz, top {ef[-1]*HZ/1e6:.3f} MHz")
print(f"max |full - first order| = {dev*HZ/1e6:.3f} MHz, ratio B to B/2 = {ratio:.3f}")
print(f"deviation/(gamma^4 n^10): n=10 {c10:.4f}, n=20 {c20:.4f}")
print(f"n=10, gamma^2 n^7=0.01, split: full {f10[1]-f10[0]:.5e} hartree")
print(f"n=10, gamma^2 n^7=0.01, split: first order {o10[1]-o10[0]:.5e} hartree")
print(f"K=0 doublet: |<+|Az|->| = {Az:.4f}, |<+|z|->| = {dip:.2f} bohr")
print(f"first-order mixing field split/(2 dipole) = {sp[0]*unit/(2*dip)*F0:.4e} V/m")
print(f"alpha^2/n^3 = {alpha**2/n**3*HZ/1e6:.2f} MHz")
print("done: every assertion held")
```

Running it gives:

```
t = 0.381966, -ln t = 0.962424, 1/sqrt5 = 0.447214
separatrix cone angle = 26.5651 deg
vibrator fraction at zero m: formula 0.29517, n=2000 count 0.29500
1/n slope of ln(split ratio): -2.68328, -6/sqrt5 = -2.68328
n = 20, m = 0, B = 2.0 T, B0 = 2.350518e+05 T
gamma = 8.508764e-06 a.u.
gamma^2 n^7 = 0.09267, gamma^2 n^6 = 0.004634
gamma^2 n^2/16 = 1.809977e-09 hartree = 11.90907 MHz
shell gap n to n+1 = 764.646 GHz
states with Lam<0: 6, n*fraction = 5.903
level  0: pi_z -1, Lam -315.661151, shift 1040.125 MHz
level  1: pi_z +1, Lam -315.661091, shift 1040.126 MHz
level  2: pi_z -1, Lam -162.613468, shift 2862.781 MHz
level  3: pi_z +1, Lam -162.550826, shift 2863.527 MHz
level  4: pi_z -1, Lam -44.699376, shift 4267.029 MHz
level  5: pi_z +1, Lam -38.055108, shift 4346.156 MHz
level  6: pi_z -1, Lam 28.118436, shift 5134.222 MHz
level  7: pi_z +1, Lam 76.400824, shift 5709.220 MHz
level  8: pi_z -1, Lam 144.001179, shift 6514.278 MHz
level  9: pi_z +1, Lam 221.243524, shift 7434.163 MHz
level 10: pi_z -1, Lam 308.525486, shift 8473.610 MHz
level 11: pi_z +1, Lam 405.370701, shift 9626.947 MHz
level 12: pi_z -1, Lam 511.582064, shift 10891.826 MHz
level 13: pi_z +1, Lam 627.036009, shift 12266.776 MHz
level 14: pi_z -1, Lam 751.653472, shift 13750.855 MHz
level 15: pi_z +1, Lam 885.381450, shift 15343.431 MHz
level 16: pi_z -1, Lam 1028.183186, shift 17044.068 MHz
level 17: pi_z +1, Lam 1180.032470, shift 18852.452 MHz
level 18: pi_z -1, Lam 1340.910172, shift 20768.357 MHz
level 19: pi_z +1, Lam 1510.802047, shift 22791.612 MHz
vibrator formula K=0: Lam -315.557
vibrator formula K=1: Lam -160.672
vibrator formula K=2: Lam -29.786
rotator formula k=0: Lam 1510.807
rotator formula k=1: Lam 1340.922
rotator formula k=2: Lam 1180.036
weight of lambda=19 in top state = 0.99832
first-order split K=0: 6.05816e-05, leading 6.99221e-05, 7.21470e+02 Hz
first-order split K=1: 6.26411e-02, leading 1.39844e-01, 7.45998e+05 Hz
first-order split K=2: 6.64427e+00, leading 6.99221e+01, 7.91271e+07 Hz
split K=0 with 1/n factor: 6.05411e-05
full H: lowest 1038.830 MHz, top 22744.313 MHz
max |full - first order| = 47.299 MHz, ratio B to B/2 = 15.928
deviation/(gamma^4 n^10): n=10 0.1314, n=20 0.1339
n=10, gamma^2 n^7=0.01, split: full 1.20467e-09 hartree
n=10, gamma^2 n^7=0.01, split: first order 1.20792e-09 hartree
K=0 doublet: |<+|Az|->| = 18.6100, |<+|z|->| = 558.30 bohr
first-order mixing field split/(2 dipole) = 5.0497e-05 V/m
alpha^2/n^3 = 43.80 MHz
done: every assertion held
```
